**Onset of charge transfer in a polar LaAlO3 film on SrTiO3**

The program tests the critical thickness \(t_c=\varepsilon_0\varepsilon_r\Delta/(eP_0)\) and the transferred charge \(q=P_0(1-t_c/t)\) beyond it. Here \(P_0\) is the formal polarisation, \(\varepsilon_r\) the relative permittivity, \(\Delta\) the transfer energy at zero film field, \(t\) the film thickness, \(e\) the elementary charge and \(\varepsilon_0\) the vacuum permittivity. It asserts that the field formula agrees with the summed potentials of explicit charged planes. It also asserts that numerical minimisation of the energy over induced polarisation and transferred charge reproduces the onset and the charge, with band filling reducing the charge but not moving the onset. The output gives \(t_c=1.33\) nm and a first conducting film of four cells for a cell height of 0.38 nm. The model leaves out the confinement energy of the holes at the film surface, which would raise the onset and can change this count. In the four-cell film the transferred density is \(4.1\times10^{13}\) cm⁻² without band filling and \(2.9\times10^{13}\) cm⁻² with it, for one band of free-electron mass on each side. Further output sizes the effects of clamped ions, temperature and tunnelling, and compares the film field with a rough breakdown field typical of SiO2.

## Check in Python

```python
"""Polar-catastrophe thickness of a LaAlO3 film on SrTiO3 (001).

Result under test: charge transfer starts at
    t_c = eps0 * eps_r * Delta / (e * P0)
and the transferred charge beyond it is q = P0 * (1 - t_c / t).
P0: formal polarisation magnitude (C/m2), directed towards the substrate
eps_r: static relative permittivity of the film
Delta: film valence edge to substrate conduction edge at zero field (eV)
t: film thickness, c: cell height, a: in-plane lattice parameter
The formulas are compared with sums over charged planes and with numerical
minimisation of an energy containing field, induced polarisation and charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

e, eps0, hbar = const.e, const.epsilon_0, const.hbar
nm = 1e-9

# Given values
P0 = 0.52
eps_r = 24.0
delta = 3.25              # eV; the same number is the potential drop in V
# Rough typical values
a = 0.3905 * nm
c = 0.38 * nm
eps_electronic = 4.5
breakdown = 10e8          # V/m, typical of SiO2, order of magnitude
mass = const.m_e
temperature = 300.0

# Derived formulas
field = P0 / (eps0 * eps_r)
t_c = eps0 * eps_r * delta / P0
cells = int(np.ceil(t_c / c))
t_film = cells * c
q_film = P0 * (1 - t_c / t_film)


# Explicit planes: LaO positive, AlO2 negative, film from z=0 to z=n*c
def planes(n, density):
    i = np.arange(n)
    z = np.concatenate([(i + 0.25) * c, (i + 0.75) * c])
    charge = np.concatenate([np.full(n, density), np.full(n, -density)])
    return z, charge


def potential(z0, z, charge, permittivity):
    return -np.sum(charge * np.abs(z0 - z)) / (2 * eps0 * permittivity)


def plane_drop(n, permittivity=eps_r, transferred=0.0):
    z, charge = planes(n, 2 * P0)
    z = np.append(z, [0.0, n * c])
    charge = np.append(charge, [-transferred, transferred])
    left = potential(-c, z, charge, permittivity)
    right = potential((n + 1) * c, z, charge, permittivity)
    return left - right


def first_conducting(permittivity=eps_r, threshold=delta):
    n = 1
    while plane_drop(n, permittivity) < threshold:
        n += 1
    return n


# Formal polarisation from the dipole of ionic planes with charge e per cell
z_ion, charge_ion = planes(5, e / a**2)
P_ionic = -np.sum(z_ion * charge_ion) / (5 * c)
assert np.isclose(P_ionic, e / (2 * a**2), rtol=1e-10)
assert abs(P_ionic / P0 - 1) < 0.02

# Field strength, outward direction, and absence of field outside
for n in (1, 3, 7):
    assert np.isclose(plane_drop(n), field * n * c, rtol=1e-9)
z_test, charge_test = planes(4, 2 * P0)
outside = (potential(-c, z_test, charge_test, eps_r)
           - potential(-3 * c, z_test, charge_test, eps_r))
assert abs(outside) < 1e-9
assert first_conducting() == cells


# Energy per area; x and s are induced polarisation and charge over P0
def energy(x, s, t, inverse_cq=0.0):
    p, q = x * P0, s * P0
    local_field = (P0 - p - q) / eps0
    film = eps0 * local_field**2 / 2 + p**2 / (2 * eps0 * (eps_r - 1))
    return t * film + q * delta + inverse_cq * q**2 / 2


def relax(s, t, inverse_cq=0.0):
    return minimize_scalar(lambda x: energy(x, s, t, inverse_cq),
                           bounds=(-1, 2), method="bounded",
                           options={"xatol": 1e-10})


def best_charge(t, inverse_cq=0.0):
    found = minimize_scalar(lambda s: relax(s, t, inverse_cq).fun,
                            bounds=(0, 1), method="bounded",
                            options={"xatol": 1e-8})
    return found.x * P0


# Onset: zero slope of the relaxed energy at zero transferred charge
h = 1e-3
t_onset = brentq(lambda t: relax(h, t).fun - relax(-h, t).fun,
                 0.3 * nm, 4 * nm, xtol=1e-16)
assert np.isclose(t_onset, t_c, rtol=1e-6)
assert best_charge(0.95 * t_c) < 1e-5 * P0
for t in (1.05 * t_c, t_film, 3 * t_c):
    assert np.isclose(best_charge(t), P0 * (1 - t_c / t), atol=1e-5)
q_numeric = best_charge(t_film)
assert np.isclose(plane_drop(cells, transferred=q_numeric), delta, atol=1e-3)

# Stored energy at onset, and threshold for moving all charge at once
stored = relax(0, t_c).fun
assert np.isclose(stored, P0 * delta / 2, rtol=1e-7)
t_all = brentq(lambda t: relax(0, t).fun - relax(1, t).fun,
               0.3 * nm, 6 * nm, xtol=1e-16)
assert np.isclose(t_all, 2 * t_c, rtol=1e-6)

# Intervals that keep the cell count when one parameter varies alone
eps_low, eps_high = (eps_r * k * c / t_c for k in (cells - 1, cells))
delta_low, delta_high = (delta * k * c / t_c for k in (cells - 1, cells))
assert first_conducting(0.99 * eps_low) == cells - 1
assert first_conducting(1.01 * eps_low) == cells
assert first_conducting(0.99 * eps_high) == cells
assert first_conducting(1.01 * eps_high) == cells + 1
assert first_conducting(threshold=0.99 * delta_low) == cells - 1
assert first_conducting(threshold=1.01 * delta_low) == cells
assert first_conducting(threshold=0.99 * delta_high) == cells
assert first_conducting(threshold=1.01 * delta_high) == cells + 1

# Band filling: one spin-degenerate parabolic 2D band on each side
inverse_cq = 2 * np.pi * hbar**2 / (mass * e**2)
q_filled = ((P0 - eps0 * eps_r * delta / t_film)
            / (1 + eps0 * eps_r * inverse_cq / t_film))
assert np.isclose(best_charge(t_film, inverse_cq), q_filled, atol=1e-5)
t_onset_filled = brentq(
    lambda t: relax(h, t, inverse_cq).fun - relax(-h, t, inverse_cq).fun,
    0.3 * nm, 4 * nm, xtol=1e-16)
assert np.isclose(t_onset_filled, t_c, rtol=1e-6)
filling_energy = inverse_cq * q_filled      # V; same number in eV is the sum of both Fermi energies

# Clamped ions, and ionic shift in the unclamped film
t_clamped = eps0 * eps_electronic * delta / P0
assert first_conducting(eps_electronic) == 1 and t_clamped < c
p_induced = relax(0, t_c).x * P0
assert np.isclose(p_induced, P0 * (1 - 1 / eps_r), rtol=1e-6)
p_lattice = p_induced - eps0 * (eps_electronic - 1) * field
# Rigid shift of La3+ and Al3+ against the oxygen ions: 6 e per cell
shift = p_lattice * a**2 * c / (6 * e)

# Thermal width and tunnelling through the tilted gap, single-band WKB
thermal_width = const.k * temperature / (e * field)
exponent = 2 * quad(lambda z: np.sqrt(2 * mass * e * field * z * nm) / hbar
                    * nm, 0, t_c / nm)[0]
exponent_formula = 4 / 3 * np.sqrt(2 * mass * e * delta) / hbar * t_c
assert np.isclose(exponent, exponent_formula, rtol=1e-6)
transmission = np.exp(-exponent)
attempt_rate = e * delta / const.h
transfer_time = 1 / (attempt_rate * transmission)


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Formal polarisation P0 (given)", P0, "C/m2", ".2f")
show("Relative permittivity (given)", eps_r, "", ".0f")
show("Threshold Delta (given)", delta, "eV", ".2f")
show("In-plane lattice parameter (rough)", a / nm, "nm", ".4f")
show("Cell height c (rough)", c / nm, "nm", ".2f")
show("P0 from ionic planes, e/(2a^2)", P_ionic, "C/m2", ".4f")
show("Film field", field / 1e8, "MV/cm", ".2f")
show("Potential step per cell", field * c, "V")
show("Critical thickness, formula", t_c / nm, "nm", ".4f")
show("Critical thickness, energy slope", t_onset / nm, "nm", ".4f")
show("Critical thickness in cells", t_c / c, "", ".2f")
show("First conducting film", cells, "cells", "d")
show("Thickness of that film", t_film / nm, "nm", ".2f")
show("Potential drop, one cell fewer", plane_drop(cells - 1), "V")
show("Potential drop, that film, no transfer", plane_drop(cells), "V")
show("Stored energy at onset", stored, "J/m2")
show("Threshold if all charge moved at once", t_all / nm, "nm")
show("Transferred charge, formula", q_film, "C/m2", ".4f")
show("Transferred charge, minimisation", q_numeric, "C/m2", ".4f")
show("Transferred electrons", q_film / e / 1e4, "cm^-2", ".2e")
show("Full compensation density P0/e", P0 / e / 1e4, "cm^-2", ".2e")
show("Lowest permittivity for same count", eps_low, "", ".1f")
show("Highest permittivity for same count", eps_high, "", ".1f")
show("Lowest Delta for same count", delta_low, "eV", ".2f")
show("Highest Delta for same count", delta_high, "eV", ".2f")
show("Sensitivity dt_c/dDelta", t_c / delta / nm, "nm/eV")
show("Electrons with band filling", q_filled / e / 1e4, "cm^-2", ".2e")
show("Band filling energy, both sides", filling_energy, "eV")
show("Onset with band filling", t_onset_filled / nm, "nm", ".4f")
show("Electronic permittivity (rough)", eps_electronic, "", ".1f")
show("Onset with clamped ions", t_clamped / nm, "nm")
show("Induced polarisation before transfer", p_induced, "C/m2")
show("Lattice part of it", p_lattice, "C/m2")
show("Cation-oxygen shift", shift / nm, "nm", ".4f")
show("Shift over cell height", 100 * shift / c, "%", ".1f")
show("Breakdown field (rough)", breakdown / 1e8, "MV/cm", ".0f")
show("Film field over breakdown field", field / breakdown, "", ".1f")
show("Temperature", temperature, "K", ".0f")
show("Thickness for band-edge climb of kT", thermal_width / nm, "nm", ".4f")
show("Carrier mass over electron mass (rough)", mass / const.m_e, "", ".1f")
show("WKB exponent at onset", exponent, "", ".1f")
show("WKB transmission at onset", transmission, "", ".1e")
show("Attempt rate Delta/h", attempt_rate, "1/s", ".1e")
show("Tunnelling transfer time (rough)", transfer_time, "s", ".0e")
print("tests ok")
```

Output:

```
Formal polarisation P0 (given): 0.52 C/m2
Relative permittivity (given): 24
Threshold Delta (given): 3.25 eV
In-plane lattice parameter (rough): 0.3905 nm
Cell height c (rough): 0.38 nm
P0 from ionic planes, e/(2a^2): 0.5253 C/m2
Film field: 24.47 MV/cm
Potential step per cell: 0.930 V
Critical thickness, formula: 1.3281 nm
Critical thickness, energy slope: 1.3281 nm
Critical thickness in cells: 3.50
First conducting film: 4 cells
Thickness of that film: 1.52 nm
Potential drop, one cell fewer: 2.790 V
Potential drop, that film, no transfer: 3.720 V
Stored energy at onset: 0.845 J/m2
Threshold if all charge moved at once: 2.656 nm
Transferred charge, formula: 0.0656 C/m2
Transferred charge, minimisation: 0.0656 C/m2
Transferred electrons: 4.10e+13 cm^-2
Full compensation density P0/e: 3.25e+14 cm^-2
Lowest permittivity for same count: 20.6
Highest permittivity for same count: 27.5
Lowest Delta for same count: 2.79 eV
Highest Delta for same count: 3.72 eV
Sensitivity dt_c/dDelta: 0.409 nm/eV
Electrons with band filling: 2.89e+13 cm^-2
Band filling energy, both sides: 0.138 eV
Onset with band filling: 1.3281 nm
Electronic permittivity (rough): 4.5
Onset with clamped ions: 0.249 nm
Induced polarisation before transfer: 0.498 C/m2
Lattice part of it: 0.422 C/m2
Cation-oxygen shift: 0.0255 nm
Shift over cell height: 6.7 %
Breakdown field (rough): 10 MV/cm
Film field over breakdown field: 2.4
Temperature: 300 K
Thickness for band-edge climb of kT: 0.0106 nm
Carrier mass over electron mass (rough): 1.0
WKB exponent at onset: 16.4
WKB transmission at onset: 7.9e-08
Attempt rate Delta/h: 7.9e+14 1/s
Tunnelling transfer time (rough): 2e-08 s
tests ok
```
